**Dirac–Coulomb virial relations tested by diagonalization and quadrature**

For an electron in $V=-\zeta/r$, with $\zeta=Z\alpha$ and $\hbar=c=m=1$, the program tests $\langle\beta\rangle=E$, $\langle\boldsymbol\alpha\cdot\mathbf p\rangle=\zeta\langle1/r\rangle$ and closed forms for $J_s=\int fg\,r^{s+2}dr$ with $s=-2,\dots,2$. Here $g$ and $f$ are the upper and lower radial functions, $\kappa$ is the Dirac angular quantum number, and $E$ includes the rest energy. The independent side diagonalizes the radial Hamiltonian in a Laguerre basis and integrates its eigenfunctions by Gauss quadrature. For nine states the program asserts the level formula, both virial relations, the five closed forms, the integral relations and recursions, and the energy derivatives with respect to $\zeta$ and $\kappa$. It also asserts the weak-coupling limits for three states at $\zeta=0.01$. The largest deviation of $\langle\beta\rangle$ from $E$ is $6.7\times10^{-15}$ in units of $m$, and the largest deviation of a $J_s$ relative to its closed form is $6.3\times10^{-12}$. A screened potential gives $E-\langle\beta\rangle=0.04836$, in agreement with the general relation $E-\langle\beta\rangle=\langle(rV)'\rangle$. The printed example is hydrogen-like Pb with a point nucleus, where $J_{-2}$ of the $2s$ state is 2.70 times its weak-coupling value.

## Verification by program

```python
# Virial relations of the Dirac-Coulomb problem and integrals of f*g*r^(s+2).
#
# Units hbar = c = m = 1.  Potential V = -zeta/r with zeta = Z*alpha.
# Bound state psi = (g Omega_kappa, i f Omega_-kappa), G = r g, F = r f,
# integral of (G^2 + F^2) dr = 1; E is the energy including the rest energy.
# gamma = sqrt(kappa^2 - zeta^2), nu = n_r + gamma, N = sqrt(nu^2 + zeta^2).
# Claims under test:
#   <beta> = E,  <alpha.p> = zeta <1/r>,  E = nu/N, and for
#   J_s = integral f g r^(s+2) dr = integral G F r^s dr
#   J_-2 = zeta^3 (2 kappa E - 1) / (gamma (4 gamma^2 - 1) N^3)
#   J_-1 = kappa zeta^2 / (2 gamma N^3)
#   J_0  = kappa zeta / (2 N^2)
#   J_1  = (2 kappa E - 1) / 4
#   J_2  = (kappa N^2 (1 + 2E^2) - 3 E N^2 + kappa (1 - kappa^2)) / (4 zeta)
# The independent side diagonalizes the radial Hamiltonian in a Laguerre
# basis and integrates the resulting functions by Gauss quadrature.

import numpy as np
from scipy import constants
from scipy.special import gammaln, roots_genlaguerre

BASIS_SIZE = 24
NODES = 60
POWERS = (-2, -1, 0, 1, 2)


def laguerre_tables(gamma, x):
    """Normalized Laguerre polynomials P_k(x) and x dP_k/dx."""
    a = 2 * gamma
    poly = np.zeros((BASIS_SIZE, x.size))
    x_slope = np.zeros_like(poly)
    poly[0] = 1.0
    poly[1] = 1 + a - x
    for k in range(1, BASIS_SIZE - 1):
        poly[k + 1] = ((2 * k + 1 + a - x) * poly[k]
                       - (k + a) * poly[k - 1]) / (k + 1)
    for k in range(1, BASIS_SIZE):
        x_slope[k] = k * poly[k] - (k + a) * poly[k - 1]
    k = np.arange(BASIS_SIZE)
    norm = np.exp(0.5 * (gammaln(k + 1) - gammaln(k + a + 1)))[:, None]
    return norm * poly, norm * x_slope


def level_parameters(zeta, kappa, n_r):
    gamma = np.sqrt(kappa**2 - zeta**2)
    nu = n_r + gamma
    big_n = np.sqrt(nu**2 + zeta**2)
    return gamma, nu, big_n, nu / big_n


class RadialState:
    """Eigenstate from diagonalization; V = -zeta exp(-screening*r)/r."""

    def __init__(self, zeta, kappa, n_r, screening=0.0):
        self.gamma = np.sqrt(kappa**2 - zeta**2)
        # x = scale*r; the decay constant is deliberately not the exact one
        self.scale = 2.2 * zeta / (n_r + abs(kappa))
        x, w = roots_genlaguerre(NODES, 2 * self.gamma - 1)
        poly, x_slope = laguerre_tables(self.gamma, x)
        weighted = self.scale * poly * w
        inverse_r = weighted @ poly.T
        derivative = weighted @ ((self.gamma - x / 2) * poly + x_slope).T
        damping = np.exp(-screening * x / self.scale)
        potential = -zeta * (weighted * damping) @ poly.T
        one = np.eye(BASIS_SIZE)
        zero = np.zeros_like(one)
        kinetic = np.block([[zero, -derivative + kappa * inverse_r],
                            [derivative + kappa * inverse_r, zero]])
        # symmetry holds because the surface term at the origin vanishes
        assert np.allclose(kinetic, kinetic.T, atol=1e-9)
        hamiltonian = kinetic + np.block([[one + potential, zero],
                                          [zero, potential - one]])
        levels, vectors = np.linalg.eigh(hamiltonian)
        # weak screening raises a level by roughly zeta*screening
        guess = level_parameters(zeta, kappa, n_r)[3] + zeta * screening
        index = np.argmin(abs(levels - guess))
        vector = vectors[:, index]
        self.energy = levels[index]
        self.alpha_p = vector @ kinetic @ vector
        self.large = vector[:BASIS_SIZE]
        self.small = vector[BASIS_SIZE:]

    def moments(self, s):
        """Integrals of r^s times (G^2+F^2, G^2-F^2, 2GF)."""
        x, w = roots_genlaguerre(NODES, 2 * self.gamma + s)
        poly = laguerre_tables(self.gamma, x)[0]
        big, small = self.large @ poly, self.small @ poly
        w = w * self.scale**(-s)
        return np.array([np.sum(w * (big**2 + small**2)),
                         np.sum(w * (big**2 - small**2)),
                         np.sum(w * 2 * big * small)])

    def average(self, function):
        x, w = roots_genlaguerre(NODES, 2 * self.gamma)
        poly = laguerre_tables(self.gamma, x)[0]
        density = (self.large @ poly)**2 + (self.small @ poly)**2
        return np.sum(w * density * function(x / self.scale))


def closed_forms(zeta, kappa, n_r):
    gamma, nu, big_n, energy = level_parameters(zeta, kappa, n_r)
    return {
        -2: zeta**3 * (2 * kappa * energy - 1)
            / (gamma * (4 * gamma**2 - 1) * big_n**3),
        -1: kappa * zeta**2 / (2 * gamma * big_n**3),
        0: kappa * zeta / (2 * big_n**2),
        1: (2 * kappa * energy - 1) / 4,
        2: (kappa * big_n**2 * (1 + 2 * energy**2) - 3 * energy * big_n**2
            + kappa * (1 - kappa**2)) / (4 * zeta)}


def weak_coupling_forms(zeta, kappa, n_r):
    n = n_r + abs(kappa)
    return {
        -2: zeta**3 / (abs(kappa) * (2 * kappa + 1) * n**3),
        -1: np.sign(kappa) * zeta**2 / (2 * n**3),
        0: kappa * zeta / (2 * n**2),
        1: (2 * kappa - 1) / 4,
        2: (kappa - 1) * (3 * n**2 - kappa * (kappa + 1)) / (4 * zeta)}


def one_power_up(s, lower, zeta, kappa, energy):
    """Moments of order s from those of order s-1."""
    a, b, c = lower
    c_new = kappa * b - s * a / 2
    matrix = np.array([[1, -energy],
                       [2 * kappa + (s + 1) * energy,
                        -(s + 1) - 2 * kappa * energy]])
    assert np.isclose(np.linalg.det(matrix), -(s + 1) * (1 - energy**2),
                      rtol=1e-8)
    a_new, b_new = np.linalg.solve(
        matrix, [zeta * b - s * c / 2, 2 * zeta * c_new])
    return np.array([a_new, b_new, c_new])


def one_power_down(s, upper, zeta, kappa, energy):
    """Moments of order s-1 from those of order s."""
    a, b, c = upper
    matrix = np.array([[-s, 2 * kappa, 0],
                       [2 * kappa, -s, -2 * zeta],
                       [0, zeta, -s / 2]], dtype=float)
    gamma_squared = kappa**2 - zeta**2
    assert np.isclose(np.linalg.det(matrix),
                      s * (4 * gamma_squared - s**2) / 2, rtol=1e-8)
    return np.linalg.solve(matrix, [2 * c, 2 * energy * c, a - energy * b])


alpha = constants.fine_structure
rest_kev = 1e3 * constants.physical_constants[
    "electron mass energy equivalent in MeV"][0]
Z = 82
zeta_pb = Z * alpha

# ---- tests on many states, including one close to gamma = 1/2 ----
cases = [(zeta_pb, -1, 0), (zeta_pb, -1, 1), (zeta_pb, 1, 1),
         (zeta_pb, -2, 0), (zeta_pb, 2, 1), (zeta_pb, -2, 2),
         (0.85, -1, 1), (0.2, 2, 3), (0.3, -3, 2)]
worst_beta = 0.0
worst_integral = 0.0
for zeta, kappa, n_r in cases:
    state = RadialState(zeta, kappa, n_r)
    gamma, nu, big_n, energy = level_parameters(zeta, kappa, n_r)
    assert abs(state.energy - energy) < 1e-10
    beta = state.moments(0)[1]
    worst_beta = max(worst_beta, abs(beta - state.energy))
    assert abs(beta - state.energy) < 1e-9
    inverse_r = state.moments(-1)[0]
    assert abs(state.alpha_p - zeta * inverse_r) < 1e-9

    formulas = closed_forms(zeta, kappa, n_r)
    for s in POWERS:
        numeric = state.moments(s)[2] / 2
        deviation = abs(numeric / formulas[s] - 1)
        worst_integral = max(worst_integral, deviation)
        assert deviation < 1e-7

    # the three integral relations, also at non-integer powers
    for s in (-0.5, 0, 1, 1.7):
        a, b, c = state.moments(s)
        a1, b1, c1 = state.moments(s - 1)
        residuals = [2 * c - 2 * kappa * b1 + s * a1,
                     2 * energy * c + 2 * zeta * c1 - 2 * kappa * a1 + s * b1,
                     a - energy * b - zeta * b1 + s * c1 / 2]
        assert max(np.abs(residuals)) < 1e-8 * (a + a1)

    # recursion to higher and lower powers
    moments = np.array([1.0, energy, kappa * zeta / big_n**2])
    for s in (1, 2, 3):
        moments = one_power_up(s, moments, zeta, kappa, energy)
        direct = state.moments(s)
        assert max(abs(moments - direct)) < 1e-7 * direct[0]
    moments = np.array([
        zeta * (kappa**2 + n_r * gamma) / (gamma * big_n**3),
        zeta / big_n**2, kappa * zeta**2 / (gamma * big_n**3)])
    assert max(abs(moments - state.moments(-1))) < 1e-8 * moments[0]
    for s in (-1, -2):
        if 2 * gamma + s > 0:
            moments = one_power_down(s, moments, zeta, kappa, energy)
            direct = state.moments(s - 1)
            assert max(abs(moments - direct)) < 1e-7 * direct[0]

    # derivatives of the diagonalized energy; error of order step^2
    step = 1e-4
    by_zeta = (RadialState(zeta + step, kappa, n_r).energy
               - RadialState(zeta - step, kappa, n_r).energy) / (2 * step)
    by_kappa = (RadialState(zeta, kappa + step, n_r).energy
                - RadialState(zeta, kappa - step, n_r).energy) / (2 * step)
    assert abs(by_zeta + inverse_r) < 1e-6
    assert abs(by_kappa - state.moments(-1)[2]) < 1e-6

# weak coupling: corrections are of relative order zeta^2 = 1e-4
for kappa, n_r in ((-1, 1), (-2, 0), (2, 1)):
    state = RadialState(0.01, kappa, n_r)
    limits = weak_coupling_forms(0.01, kappa, n_r)
    for s in POWERS:
        assert abs(state.moments(s)[2] / 2 / limits[s] - 1) < 1e-3

# a screened potential breaks <beta> = E but obeys <beta> = E - <(rV)'>
mu = 0.1
screened = RadialState(zeta_pb, -1, 0, screening=mu)
screened_beta = screened.moments(0)[1]
correction = screened.average(lambda r: zeta_pb * mu * np.exp(-mu * r))
assert abs(screened.energy - screened_beta - correction) < 1e-6
assert screened.energy - screened_beta > 0.01

# ---- worked example: hydrogen-like Pb, point nucleus ----
print("Units: energy m c^2, length hbar/(m c), unless stated")
print(f"alpha = {alpha:.10f}, Z = {Z}, zeta = {zeta_pb:.8f}")
print(f"electron rest energy = {rest_kev:.5f} keV")
kappa, n_r = -1, 1
gamma, nu, big_n, energy = level_parameters(zeta_pb, kappa, n_r)
state = RadialState(zeta_pb, kappa, n_r)
print(f"2s state: kappa = {kappa}, n_r = {n_r}")
print(f"gamma = {gamma:.8f}, nu = {nu:.8f}, N = {big_n:.8f}")
print(f"E from level formula      = {energy:.10f}")
print(f"E from diagonalization    = {state.energy:.10f}")
print(f"<beta> from quadrature    = {state.moments(0)[1]:.10f}")
print(f"<alpha.p> from matrix     = {state.alpha_p:.10f}")
print(f"zeta<1/r> from quadrature = {zeta_pb * state.moments(-1)[0]:.10f}")
print("2s integrals J_s = int f g r^(s+2) dr, unit (hbar/mc)^s")
print(" s   closed form   quadrature    weak limit    closed/weak")
formulas = closed_forms(zeta_pb, kappa, n_r)
limits = weak_coupling_forms(zeta_pb, kappa, n_r)
for s in POWERS:
    numeric = state.moments(s)[2] / 2
    print(f"{s:2d} {formulas[s]:13.8f} {numeric:13.8f} "
          f"{limits[s]:13.8f} {formulas[s] / limits[s]:10.5f}")

print("Closed forms for four states of hydrogen-like Pb")
print("state   E = <beta>   binding energy (keV)")
named_states = (("1s", -1, 0), ("2s", -1, 1), ("2p1/2", 1, 1),
                ("2p3/2", -2, 0))
for name, kappa, n_r in named_states:
    energy = level_parameters(zeta_pb, kappa, n_r)[3]
    print(f"{name:6s} {energy:.8f}   {(1 - energy) * rest_kev:.4f}")
print("state      J_-2       J_-1       J_0        J_1        J_2")
for name, kappa, n_r in named_states:
    values = closed_forms(zeta_pb, kappa, n_r)
    print(f"{name:6s}" + "".join(f"{values[s]:11.6f}" for s in POWERS))

print(f"Screened potential, mu = {mu} m c/hbar, lowest kappa = -1 state")
print(f"E = {screened.energy:.8f}, <beta> = {screened_beta:.8f}")
print(f"E - <beta> = {screened.energy - screened_beta:.8f}")
print(f"<(rV)'>    = {correction:.8f}")
print(f"J_-2 diverges for |kappa| = 1 from Z = {np.sqrt(3) / 2 / alpha:.2f}")
print(f"states tested: {len(cases)}")
print(f"largest |<beta> - E| = {worst_beta:.1e}")
print(f"largest relative deviation of J_s = {worst_integral:.1e}")
print("all good")
```

Running it gives:

```
Units: energy m c^2, length hbar/(m c), unless stated
alpha = 0.0072973526, Z = 82, zeta = 0.59838291
electron rest energy = 510.99895 keV
2s state: kappa = -1, n_r = 1
gamma = 0.80121027, nu = 1.80121027, N = 1.89800436
E from level formula      = 0.9490021779
E from diagonalization    = 0.9490021779
<beta> from quadrature    = 0.9490021779
<alpha.p> from matrix     = 0.1177293257
zeta<1/r> from quadrature = 0.1177293257
2s integrals J_s = int f g r^(s+2) dr, unit (hbar/mc)^s
 s   closed form   quadrature    weak limit    closed/weak
-2   -0.07229716   -0.07229716   -0.02678228    2.69944
-1   -0.03268062   -0.03268062   -0.02237888    1.46033
 0   -0.08305290   -0.08305290   -0.07479786    1.11036
 1   -0.72450109   -0.72450109   -0.75000000    0.96600
 2   -8.50093303   -8.50093303  -10.02702433    0.84780
Closed forms for four states of hydrogen-like Pb
state   E = <beta>   binding energy (keV)
1s     0.80121027   101.5813
2s     0.94900218   26.0598
2p1/2  0.94900218   26.0598
2p3/2  0.95419310   23.4073
state      J_-2       J_-1       J_0        J_1        J_2
1s      -0.443906  -0.223451  -0.299191  -0.650605  -1.958406
2s      -0.072297  -0.032681  -0.083053  -0.724501  -8.500933
2p1/2    0.022403   0.032681   0.083053   0.224501  -0.068926
2p3/2   -0.004982  -0.023453  -0.149596  -1.204193 -11.705744
Screened potential, mu = 0.1 m c/hbar, lowest kappa = -1 state
E = 0.85508232, <beta> = 0.80672590
E - <beta> = 0.04835642
<(rV)'>    = 0.04835642
J_-2 diverges for |kappa| = 1 from Z = 118.68
states tested: 9
largest |<beta> - E| = 6.7e-15
largest relative deviation of J_s = 6.3e-12
all good
```
